Appendix: Field-cooled plateau and zero-field-cooled cusp near Tc

Problem

A model alloy of the CuMn kind has n = 10²⁷ m⁻³ magnetic moments, each μ = 4 μB, treated as Ising spins Sᵢ = ±1. The couplings are those of the Sherrington–Kirkpatrick (SK) model: every pair interacts, with Gaussian couplings of mean zero and variance J²/N, and J = kB Tc with Tc = 20 K. The values of n, μ and Tc are assumed. The alloy is held at T = 18 K in a field B = 10 mT, which acts on each moment. Find the field-cooled (FC) and zero-field-cooled (ZFC) susceptibilities, defined by χ = μ₀M/B.

Premises

FC is identified with equilibrium. ZFC is identified with the linear response of a single state, entered at B = 0.

Let τ = 1 − T/Tc and b = μB/(kB T). The truncated model expands the SK replica free energy in the overlap q. It keeps the quadratic coefficient to first order in τ, gives the other coefficients their values at Tc, and retains Σ q_ab⁴ as the one quartic term. With Parisi's function q(x), 0 ≤ x ≤ 1, the free energy per spin is

f/(kB T) = const − (b²/2)(1 − ∫₀¹ q dx) + ∫₀¹ [τq²/2 − xq³/6 − (q/2)∫₀ˣ q² dy + q⁴/12] dx.

Solution

1. Stationarity. Varying q(x) gives

2τq − xq² − ∫₀ˣ q² dy − 2q ∫ₓ¹ q dy + (2/3)q³ + b² = 0. (1)

Differentiating with respect to x gives

2q′ [τ − xq − ∫ₓ¹ q dy + q²] = 0. (2)

Where q′ ≠ 0 the bracket vanishes. Its derivative, q′(2q − x), then vanishes too, so q = x/2. The continuous solution has a lower plateau q₀ for x < 2q₀, the line x/2, and an upper plateau q₁ for x > 2q₁.

2. Upper plateau. At x = 2q₁ the bracket gives τ − q₁ + q₁² = 0. The root that vanishes at Tc is

q₁ = [1 − √(1 − 4τ)]/2 = τ + τ² + …

To first order in τ, q₁ = τ and the line ends at x = 2τ.

3. Lower plateau. At x = 2q₀ the bracket gives

∫₀¹ q dx = τ + q₀². (3)

Inserting this in (1) at x = 0 leaves b² = (4/3)q₀³, so

q₀ = (3b²/4)^(1/3),

which becomes [3(μB)²/(4J²)]^(1/3) at leading order near Tc.

4. Susceptibilities. Since f is stationary in q, M = −n ∂f/∂B = nμb(1 − ∫₀¹ q dx). With C = μ₀nμ²/kB and 1 − τ = T/Tc, (3) gives

χ_FC = C(1 − τ − q₀²)/T = C(1/Tc − q₀²/T).

In a single state, fluctuation–dissipation gives a response proportional to 1 − Σ⟨Sᵢ⟩²/N = 1 − q₁, because correlations between different sites average to zero for symmetric couplings. Using q₁ = τ + q₁²,

χ_ZFC = C(1 − q₁)/T = C(1/Tc − q₁²/T).

As B → 0, χ_FC tends to C/Tc, independent of T: the plateau. Above Tc the zero-field solution q = 0 gives C/T. At Tc the slope of χ_ZFC therefore jumps from 0 below to −C/Tc² above: the cusp.

5. Numbers.

τ = 0.100
b = 0.00149
q₀ = 0.0119
q₁ = 0.113
C = 0.125 K
C/Tc = 0.0062626

χ_FC = 0.0062616
χ_ZFC = 0.0061742

At B = 10 mT the FC magnetisation is M = χ_FC B/μ₀ = 49.8 A/m. The FC value lies 0.016 % below the zero-field plateau C/Tc, and the ZFC value 1.4 % below it.